# The inverse-time purge tail of a wall with many binding energies

Water leaves a heated chamber wall during a purge. If its binding energies are spread evenly over a broad range, the partial pressure falls as $1/t$ within a window of times. This guide derives that law and the purge time it implies. At each **Predict** prompt, write down an answer before reading on.

## 1. Premises and conventions

Time $t=0$ is the start of the purge. The model rests on these premises:

1. Wall and gas share one constant temperature $T$.
2. At $t=0$ the whole wall holds $g$ molecules per unit binding energy, with $g$ constant for $E_1<E<E_2$ and zero outside. Thus $g$ has the unit of inverse energy and already includes the wall area.
3. Desorption is first order, with the same prefactor $\nu$ at every site:
$$\kappa(E)=\nu\,e^{-E/k_BT}.$$
4. A desorbed molecule does not readsorb, and molecules do not move between sites.
5. The gas is ideal and well mixed in a volume $V$. It is removed at a volumetric rate $S$ (volume per time, at chamber conditions), and the incoming purge gas carries no water.

The symbol $p$ denotes the partial pressure of water.

## 2. One slice of energy

**Predict:** At time $t$, which sites release the most molecules: the weakest, the strongest, or some in between?

By premises 3 and 4, the population in a slice $dE$ obeys first-order decay, so it equals $g\,e^{-\kappa t}\,dE$. Its release rate is
$$dQ=g\,\kappa(E)\,e^{-\kappa(E)t}\,dE .$$

As a function of $\kappa$, the product $\kappa e^{-\kappa t}$ has the derivative $(1-\kappa t)e^{-\kappa t}$. It therefore peaks at $\kappa t=1$, which corresponds to the energy
$$E^*(t)=k_BT\ln(\nu t).$$

The answer is "in between", provided $E^*$ lies inside the band. Weaker sites have largely emptied, while stronger sites release slowly. The peak moves up in energy at the speed $dE^*/dt=k_BT/t$.

## 3. The whole wall

**Predict:** A front sweeps through a flat distribution $g$ at the speed $k_BT/t$. What total release rate does this suggest?

The suggestion is $g\,k_BT/t$. The integral over all slices tests it:
$$Q(t)=\int_{E_1}^{E_2} g\,\kappa(E)\,e^{-\kappa(E)t}\,dE .$$

Substitute $u=\kappa(E)t$. Since $d\kappa/dE=-\kappa/k_BT$, we have $du=-u\,dE/k_BT$, and hence $\kappa\,dE=-(k_BT/t)\,du$. The minus sign reverses the limits:
$$Q(t)=\frac{g\,k_BT}{t}\int_{\kappa(E_2)t}^{\kappa(E_1)t}e^{-u}\,du
=\frac{g\,k_BT}{t}\left[e^{-\kappa(E_2)t}-e^{-\kappa(E_1)t}\right].$$

The bracket tends to 1 when the weakest sites have emptied and the strongest have barely begun to:
$$\kappa(E_1)\,t\gg1,\qquad \kappa(E_2)\,t\ll1 .$$

These two conditions define the activated window. Within it,
$$\boxed{Q(t)\simeq\frac{g\,k_BT}{t}}$$

The inequality $1-e^{-x}\le x$ bounds the shortfall of the bracket from 1:
$$0\le 1-\left[e^{-\kappa(E_2)t}-e^{-\kappa(E_1)t}\right]\le \kappa(E_2)t+e^{-\kappa(E_1)t}.$$

The prefactor $\nu$ has dropped out of the boxed rate. It still sets where the window begins and ends.

**Predict:** How does the number released between $t$ and $2t$ change as $t$ grows within the window?

Integration gives
$$\int_t^{2t}\frac{g\,k_BT}{t'}\,dt'=g\,k_BT\ln2 .$$

The number does not depend on $t$. Each doubling of the time removes the same number of molecules, because it advances $E^*$ by the same energy, $k_BT\ln2$.

## 4. From release rate to pressure

The chamber contains $pV/k_BT$ water molecules in the gas and loses $pS/k_BT$ per unit time. Multiplying the particle balance by $k_BT$ gives
$$V\frac{dp}{dt}=k_BT\,Q(t)-S\,p .$$

**Predict:** What must be true of the residence time $\tau=V/S$ for the pressure to follow the instantaneous release?

Solve this linear equation from the time $t/2$ onward, and write earlier times as $t'=t-s\tau$:
$$p(t)=p(t/2)\,e^{-t/2\tau}+\frac{k_BT}{S}\int_0^{t/2\tau}e^{-s}\,Q(t-s\tau)\,ds .$$

Take $t/2$ to lie inside the window as well, so that $Q(t')=g\,k_BT/t'$ applies throughout the integral. The second term becomes
$$\frac{g(k_BT)^2}{S\,t}\,J,\qquad J=\int_0^{t/2\tau}\frac{e^{-s}}{1-s\tau/t}\,ds .$$

In this range $x=s\tau/t$ runs from 0 to $1/2$, where $1\le 1/(1-x)\le1+2x$. Integration of these bounds, with the upper one extended to infinite $s$, gives
$$1-e^{-t/2\tau}\le J\le1+\frac{2\tau}{t}.$$

So $J\to1$ when $t\gg\tau$. The first term of $p(t)$ drops out under the further premise that the inherited pressure has decayed, $p(t/2)e^{-t/2\tau}\ll p(t)$. What remains is
$$\boxed{p(t)\simeq\frac{g\,(k_BT)^2}{S\,t}}$$

One factor $k_BT$ comes from the energy width swept by the front, and the other converts a molecular flow into a pressure–volume flow. The units agree: $g(k_BT)^2$ is an energy, $St$ is a volume, and their ratio is a pressure.

## 5. The purge time

Let $p_r$ be the residual water pressure at which the purge may end. Setting $p(t_r)=p_r$ gives
$$\boxed{t_r\simeq\frac{g\,(k_BT)^2}{S\,p_r}}$$

This holds under the premises of Section 4: $t_r/2$ and $t_r$ lie in the window, $t_r\gg\tau$, and the inherited pressure has decayed by $t_r$. Since $p$ falls with time, the pressure stays below $p_r$ after $t_r$.

**Predict:** The target is lowered tenfold. How does the purge time respond, and how would it respond if all sites had one energy?

For the broad distribution, $t_r\propto1/p_r$, so the purge takes ten times as long, provided the longer time still lies in the window. For a single rate $\kappa$ with $\kappa\tau\ll1$, the late pressure is proportional to $e^{-\kappa t}$. A tenfold reduction then adds the fixed time $\ln(10)/\kappa$. The spread of energies turns an added time into a multiplied one.

## 6. Numerical illustration: water on a model steel wall

Consider a model of an unbaked stainless steel chamber at 373.15 K, with wall area 0.3 m², volume 0.01 m³ and removal rate 0.01 m³/s. The target water pressure is 10⁻⁴ Pa.

The wall parameters are assumed: an initial load of 10¹⁵ molecules per cm², spread evenly from 0.7 eV to 1.5 eV, and a prefactor of 10¹³ s⁻¹. The results therefore belong to this model.

**Step 1: energy density.** Dividing the total load by the band width gives
$$g=\frac{\sigma A}{E_2-E_1},$$
where $\sigma$ is the load per area and $A$ the wall area. Its value is 3.75 × 10¹⁸ molecules per eV. The thermal energy $k_BT$ is 0.0322 eV.

**Predict:** Will the purge end within seconds, minutes or hours?

**Step 2: purge time.** The boxed formula gives $t_r$ = 621 s, or 10.4 minutes. At that moment the wall releases 1.94 × 10¹⁴ molecules per second, and the release peaks at $E^*$ = 1.17 eV, inside the band.

**Step 3: check the window.** The weakest sites have the lifetime $1/\kappa(E_1)$ = 2.85 × 10⁻⁴ s and the strongest $1/\kappa(E_2)$ = 1.82 × 10⁷ s. The purge time lies between them. The bound from Section 3 limits the relative shortfall of the release rate to 3.4 × 10⁻⁵.

**Step 4: check the gas response.** The residence time is 1 s, so $2\tau/t_r$ = 0.0032. Integrating the full gas balance from $t_r/2$, with zero water pressure at that time and the finite-band release rate, gives 1.002 × 10⁻⁴ Pa at $t_r$. This agrees with the target to within one percent.

**Step 5: tighten the target.** For one tenth of the target pressure, the formula gives 6210 s. This time also lies inside the window, so the tenfold longer purge follows from the same model.